# Depolarisation field of a short-circuited PbTiO₃ film between Pt electrodes

## Problem

A PbTiO₃ film of thickness $d$ = 20 nm lies between two identical Pt electrodes. The film occupies $0<z<d$, the electrodes fill $z<0$ and $z>d$, and no quantity varies parallel to the interfaces. SI units are used, permittivities are relative, and $e>0$ is the elementary charge. The polarisation $P$, the field $E$ and the displacement $D$ in the film are signed $z$-components. The capacitor is described by four premises.

1. The film contains no free charge. It has a uniform polarisation $P$ and a linear background permittivity $\varepsilon_b$, so that $D=\varepsilon_0\varepsilon_b E+P$. The background response is not counted in $P$.
2. Each electrode is a linear Thomas–Fermi conductor of permittivity $\varepsilon_e$. A change $\delta n$ of its electron density shifts the chemical potential by $\delta n/\nu$, where $\nu$ is a constant density of states per volume. Its screening length is $L=\sqrt{\varepsilon_0\varepsilon_e/(e^2\nu)}$.
3. The interfaces carry no sheet of free charge and no dipole layer. The displacement and the electrostatic potential $\varphi$ are therefore continuous across them.
4. The applied voltage is $V=\varphi(-\infty)-\varphi(+\infty)$, with $\varphi(+\infty)=0$. The two electrodes have the same bulk chemical potential, so a short circuit, which equalises their electrochemical potentials, means $V=0$.

The data are as follows.

| Quantity | Value | Origin |
|---|---|---|
| Lattice constant $a$ of PbTiO₃ | 3.904 Å | compiled value (Wikipedia) |
| Lattice constant $c$ of PbTiO₃ | 4.152 Å | compiled value (Wikipedia) |
| Mean high-frequency dielectric constant of PbTiO₃ | 6.25 | compiled value (He 2017) |
| Polarisation in zero field, $P_0$ | 0.75 C/m² | assumed |
| Screening length $L$ | 0.05 nm | assumed |
| Electrode permittivity $\varepsilon_e$ | 5 | assumed |
| Landau coefficient $A$ | 4 × 10⁸ V m/C | assumed |
| Vacuum permittivity $\varepsilon_0$ | 8.854 pF/m | constant |

Take the high-frequency dielectric constant as $\varepsilon_b$, and let the film keep the listed lattice constants with its $c$ axis along $z$. Since four parameters are assumed, the numerical results belong to this model of the capacitor.

**(a)** Derive the field in the film for given $P$ and $V$. Obtain the depolarisation field at $V=0$ and its limits for $L\to0$ and $L\to\infty$.

**(b)** For $P=P_0$ and $V=0$, calculate the field, the screening charge and the potentials at the interfaces. Which applied voltage cancels the field at this polarisation?

**(c)** Find the energy per area stored in the field and the screening charge at $V=0$, and its division between film and electrodes.

**(d)** Let the uniform polarisation relax at $V=0$. The free energy density in zero field is $f(P)=-\tfrac12AP^2+\tfrac14BP^4$, with $B=A/P_0^2$ and with coefficients independent of $d$. Find the equilibrium polarisation, its field, the barrier to uniform reversal and the critical thickness.

**(e)** Tabulate the thickness dependence, and find the thickness at which the equilibrium field has its largest magnitude.

## Solution

### (a) The field in the film

**Potential in the electrodes.** Let $u(z)$ be the potential in an electrode minus its value deep inside that electrode. In equilibrium the electrochemical potential of the electrons is constant within each electrode, so $\delta n/\nu-eu=0$. The free charge density is then

$$\rho=-e\,\delta n=-e^2\nu\,u=-\frac{\varepsilon_0\varepsilon_e}{L^2}\,u .$$

Poisson's equation, $\varepsilon_0\varepsilon_e u''=-\rho$, becomes $u''=u/L^2$. The solutions that stay finite far from the film give

$$\varphi(z)=V+u_1e^{z/L}\quad(z<0),\qquad \varphi(z)=u_2e^{-(z-d)/L}\quad(z>d). \tag{1}$$

**Matching the displacement.** The film has no free charge, so Gauss's law makes $D$ uniform in it. Because $P$ is uniform, $E$ is uniform too. In the electrodes the displacement is $-\varepsilon_0\varepsilon_e\varphi'$, which equals $-\varepsilon_0\varepsilon_eu_1/L$ at $z=0$ and $+\varepsilon_0\varepsilon_eu_2/L$ at $z=d$. Both values must equal $D$, so

$$u_2=-u_1=\frac{LD}{\varepsilon_0\varepsilon_e}. \tag{2}$$

The free charge per area in the left electrode is

$$\sigma=\int_{-\infty}^{0}\rho\,dz=-\frac{\varepsilon_0\varepsilon_e}{L}\,u_1=D ,$$

and the right electrode carries $-\sigma$. By (2), each electrode acts as a capacitance per area $\varepsilon_0\varepsilon_e/L$ in series with the film.

**Matching the potential.** Across the film, $\varphi(0)-\varphi(d)=Ed$. With $\varphi(0)=V+u_1$ and $\varphi(d)=u_2$ from (1), and with (2), this reads

$$Ed+\frac{2LD}{\varepsilon_0\varepsilon_e}=V. \tag{3}$$

Insert $D=\varepsilon_0\varepsilon_bE+P$ and multiply by $\varepsilon_0\varepsilon_e$:

$$\varepsilon_0\left(\varepsilon_ed+2L\varepsilon_b\right)E+2LP=\varepsilon_0\varepsilon_eV .$$

The field in the film is therefore

$$E=\frac{\varepsilon_0\varepsilon_eV-2LP}{\varepsilon_0\left(\varepsilon_ed+2L\varepsilon_b\right)}. \tag{4}$$

At $V=0$ this is the depolarisation field

$$\boxed{E=-\frac{2LP}{\varepsilon_0\left(\varepsilon_ed+2L\varepsilon_b\right)}} \tag{5}$$

It points against the polarisation and holds under premises 1 to 3 for a short circuit.

**Limits.** Define a length $d_0$ and a pure number $\eta$ by

$$d_0=\frac{2L\varepsilon_b}{\varepsilon_e},\qquad \eta=\frac{d_0}{d+d_0}.$$

The short-circuit solution then takes the form

$$E=-\eta\,\frac{P}{\varepsilon_0\varepsilon_b},\qquad \sigma=D=(1-\eta)P. \tag{6}$$

The polarisation $P$ puts the bound charge $-P$ per area on the face $z=0$, and the adjacent electrode answers with $+(1-\eta)P$. Thus $\eta$ is the fraction of this bound charge that the electrodes leave uncompensated.

For $L\to0$, $\eta\to0$: the compensation is complete and the field vanishes. For $L\to\infty$, $\eta\to1$: the electrodes hold no charge and the field takes the unscreened value $-P/(\varepsilon_0\varepsilon_b)$.

### (b) Numerical values at $P=P_0$

The two lengths in the denominator of (5) are

$$\varepsilon_ed=5\times20\ \text{nm}=100\ \text{nm},$$

$$2L\varepsilon_b=0.100\ \text{nm}\times6.25=0.625\ \text{nm}.$$

With their sum,

$$E=-\frac{(0.100\ \text{nm})\,(0.75\ \text{C/m}^2)}{(8.854\ \text{pF/m})\,(100.6\ \text{nm})}=\mathbf{−84.2\ MV/m}.$$

The nanometres cancel, and $(\text{C/m}^2)/(\text{F/m})=\text{V/m}$, as required for a field.

The length $d_0$ is 0.125 nm, so

$$\eta=\frac{0.125\ \text{nm}}{20.125\ \text{nm}}=0.621\ \%.$$

By (6), the field is this fraction of the unscreened value, which is −13.6 GV/m. The screening charge is

$$\sigma=(1-\eta)P_0=\mathbf{0.7453\ C/m^2}.$$

On the area $a^2$ of one unit cell, the bound charge has the magnitude $P_0a^2=0.7135\,e$ and the screening charge is $\sigma a^2=0.7090\,e$.

The interface potentials follow from (2):

$$\varphi(d)=-\varphi(0)=\frac{(0.05\ \text{nm})\,(0.7453\ \text{C/m}^2)}{(8.854\ \text{pF/m})\times5}=\mathbf{0.842\ V}.$$

Along increasing $z$, the potential falls by 0.842 V in the left electrode, rises by $|E|d$ = 1.68 V in the film, and falls by 0.842 V in the right electrode. The three changes add to zero, as the short circuit demands. The film therefore carries a field although the voltage between the terminals is zero.

According to (4), the field vanishes at the applied voltage

$$V_0=\frac{2LP_0}{\varepsilon_0\varepsilon_e}=\mathbf{1.69\ V},$$

with the left electrode positive. This voltage is independent of $d$: at $E=0$ one has $D=P_0$, and by (3) the whole voltage drops in the two screening layers.

### (c) Stored energy

At fixed $P$, the field and the background polarisation of the film store the energy density $\tfrac12\varepsilon_0\varepsilon_bE^2$. With (6), the energy per area is

$$W_f=\tfrac12\varepsilon_0\varepsilon_bE^2d=\eta^2\,\frac{P^2d}{2\varepsilon_0\varepsilon_b}.$$

An electrode stores the field energy density $\tfrac12\varepsilon_0\varepsilon_e(u')^2$ and the energy needed to change its electron density. The part of the latter that is linear in $\delta n$ cancels between the electrodes, because they have the same bulk chemical potential and one gains the electrons that the other loses. The quadratic part is

$$\frac{(\delta n)^2}{2\nu}=\frac{\varepsilon_0\varepsilon_eu^2}{2L^2}.$$

Since $|u'|=|u|/L$, the two densities are equal. Integrating over the depth $\xi$ from the interface, and counting both electrodes, gives

$$W_e=2\int_0^\infty\frac{\varepsilon_0\varepsilon_eu_2^2}{L^2}\,e^{-2\xi/L}\,d\xi=\frac{LD^2}{\varepsilon_0\varepsilon_e}=\eta(1-\eta)\,\frac{P^2d}{2\varepsilon_0\varepsilon_b}.$$

The last step uses $L/\varepsilon_e=d_0/(2\varepsilon_b)$ and $(1-\eta)d_0=\eta d$. The sum is

$$W=W_f+W_e=\eta\,\frac{P^2d}{2\varepsilon_0\varepsilon_b}=-\tfrac12PEd. \tag{7}$$

For $P=P_0$,

$$W=\tfrac12\,(0.75\ \text{C/m}^2)\,(84.2\ \text{MV/m})\,(20\ \text{nm})=\mathbf{0.631\ J/m^2}.$$

The film holds the fraction $\eta$ of this energy, $W_f$ = 3.92 mJ/m². The electrodes hold the remaining 99.4 %, $W_e$ = 0.627 J/m².

**Check by minimisation.** For arbitrary electrode charges $\pm\sigma$, the field in the film is $(\sigma-P)/(\varepsilon_0\varepsilon_b)$ and the energy per area is

$$W(\sigma)=\frac{(\sigma-P)^2d}{2\varepsilon_0\varepsilon_b}+\frac{L\sigma^2}{\varepsilon_0\varepsilon_e}.$$

Its derivative with respect to $\sigma$ is the left side of (3). The minimum of $W(\sigma)$ is thus the short-circuit state $\sigma=(1-\eta)P$. The compensation stops short of $\sigma=P$ because further charge would cost more energy in the electrodes than it would save in the film.

### (d) Equilibrium polarisation and critical thickness

Adding (7) to the Landau energy gives the free energy of the capacitor per volume of film:

$$g(P)=f(P)+\frac Wd=-\tfrac12A(1-r)P^2+\tfrac14BP^4, \tag{8}$$

where

$$r=\frac{\eta}{\kappa},\qquad \kappa=\varepsilon_0\varepsilon_bA .$$

Both are pure numbers, since $\varepsilon_0$ has the unit C/(V m) and $A$ has the unit V m/C. The data give $\kappa=0.0221$ and $r=0.281$.

The condition $dg/dP=0$ reads $P\,[BP^2-A(1-r)]=0$. For $r<1$, the state $P=0$ is a maximum, and there are two minima $\pm P_{\rm eq}$ with the positive curvature $2(1-r)A$. Using $B=A/P_0^2$,

$$P_{\rm eq}=P_0\sqrt{1-r}=(0.75\ \text{C/m}^2)\sqrt{1-0.281}=\mathbf{0.636\ C/m^2}. \tag{9}$$

Equation (6) can be written $E=-ArP$, so the field in the state $+P_{\rm eq}$ is

$$E_{\rm eq}=-AP_0\,r\sqrt{1-r}=\mathbf{−71.4\ MV/m}. \tag{10}$$

A uniform reversal passes through $P=0$. Its barrier per volume is

$$\Delta g=g(0)-g(P_{\rm eq})=\tfrac14AP_0^2(1-r)^2=\mathbf{29.1\ MJ/m^3}.$$

Perfect screening corresponds to $r=0$ and gives 56.2 MJ/m³. An uncompensated fraction of 0.621 % thus lowers the polarisation by 15.2 % and the barrier by 48.2 %. These changes exceed $\eta$ because (8) contains the ratio $\eta/\kappa$, and $\kappa$ is much smaller than one.

As the film is made thinner, $\eta$ and $r$ increase. For $r\ge1$, the single minimum of (8) is $P=0$. The critical thickness follows from $r=1$, that is, from $d_0/(d_c+d_0)=\kappa$:

$$d_c=d_0\left(\frac1\kappa-1\right)=\frac{2L}{\varepsilon_e}\left(\frac{1}{\varepsilon_0A}-\varepsilon_b\right). \tag{11}$$

It is positive because $\kappa<1$. Numerically,

$$d_c=(0.125\ \text{nm})\times44.2=\mathbf{5.52\ nm}.$$

This is 13.3 lattice constants $c$, compared with 48.2 for the given film. Among the uniform states admitted by premise 1, the given film therefore has a polar ground state, and a film thinner than $d_c$ has a nonpolar one.

### (e) Dependence on thickness

The second column of the table follows from (5) with $P=P_0$. The third and fourth follow from (9) and (10).

| $d$ (nm) | $E$ at $P_0$ (MV/m) | $P_{\rm eq}$ (C/m²) | $E_{\rm eq}$ (MV/m) |
|---|---|---|---|
| 6 | −277 | 0.210 | −77.3 |
| 10 | −167 | 0.499 | −111 |
| 20 | −84.2 | 0.636 | −71.4 |
| 50 | −33.8 | 0.706 | −31.8 |
| 100 | −16.9 | 0.729 | −16.4 |

At fixed polarisation the magnitude of the field is proportional to $1/(d+d_0)$ and rises steadily as the film is thinned. The equilibrium field (10) vanishes both for $d\to\infty$, where $r\to0$, and at $d=d_c$, where the polarisation vanishes. Between these ends,

$$\frac{d}{dr}\left(r\sqrt{1-r}\right)=\frac{2-3r}{2\sqrt{1-r}}$$

changes from positive to negative at $r=\tfrac23$. The magnitude of the equilibrium field is therefore largest at the thickness

$$d_*=d_0\left(\frac{3}{2\kappa}-1\right)=\mathbf{8.35\ nm},$$

where it reaches

$$|E_{\rm eq}|_{\max}=\frac{2AP_0}{3\sqrt3}=\mathbf{115\ MV/m}.$$

The electrode parameters enter $d_*$ through the ratio $L/\varepsilon_e$ contained in $d_0$, whereas the height of the maximum is fixed by $A$ and $P_0$.